# When do recoils below the displacement threshold damage silicon?: test program

```python
"""
Result under test: energy transfers that are harmless one by one in silicon
can leave disorder when many neighbouring atoms receive them together.
A threshold count gives zero in both cases.

Method: classical molecular dynamics with the Stillinger-Weber potential,
followed by relaxation to a potential minimum.
Internal units: angstrom, fs, eV. Symbols:
  E_D     isolated displacement threshold (rough customary value)
  RECOIL  energy given to each struck atom
  EPS_C   rough energy per atom needed to heat and melt silicon
  stored  potential energy above the perfect crystal after relaxation
  off     atoms farther than 0.45 angstrom from every lattice site
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize
from scipy.spatial import cKDTree

KB = sc.k / sc.e
MASS = 28.0855 * sc.atomic_mass * 1e10 / sc.e      # eV fs^2 / angstrom^2
EPS, SIG, CUT, LAM, GAM = 2.1683, 2.0951, 1.80, 21.0, 1.20
A2, B2 = 7.049556277, 0.6022245584
RC = CUT * SIG
SKIN = 0.6
DT = 1.5
LATTICE = 2 ** (1 / 6) * SIG * 4 / np.sqrt(3)
E_D, RECOIL, NREC = 15.0, 6.0, 32
T_MELT, LATENT = 1700.0, 0.5                       # rough values, K and eV
EPS_C = 3 * KB * T_MELT + LATENT


class Crystal:
    """Periodic diamond crystal with a cached neighbour list."""

    def __init__(self, cells):
        fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
        basis = np.vstack([fcc, fcc + 0.25])
        corner = np.array(list(np.ndindex(cells, cells, cells)))
        self.sites = LATTICE * (corner[:, None] + basis).reshape(-1, 3)
        self.sublattice = np.tile(np.repeat([0, 1], 4), len(corner))
        self.L = cells * LATTICE
        self.n = len(self.sites)
        self.ref = None

    def wrap(self, pos):
        w = pos % self.L
        w[w >= self.L] = 0.0
        return w

    def build_list(self, pos):
        tree = cKDTree(self.wrap(pos), boxsize=self.L)
        pairs = tree.query_pairs(RC + SKIN, output_type='ndarray')
        self.i = np.ascontiguousarray(pairs[:, 0])
        self.j = np.ascontiguousarray(pairs[:, 1])
        d = pos[self.j] - pos[self.i]
        self.shift = -self.L * np.round(d / self.L)
        self.ref = pos.copy()

    def energy_forces(self, pos):
        """Angular energy from moments of the bond directions."""
        if self.ref is None or \
                ((pos - self.ref) ** 2).sum(1).max() > (SKIN / 2) ** 2:
            self.build_list(pos)
        d = pos.take(self.j, 0) - pos.take(self.i, 0) + self.shift
        r2 = np.einsum('ij,ij->i', d, d)
        near = np.flatnonzero(r2 < (RC - 0.01) ** 2)
        i, j, r = self.i[near], self.j[near], np.sqrt(r2[near])
        u = np.ascontiguousarray(d[near].T) / r
        n = self.n

        def even(w):
            return np.bincount(i, w, n) + np.bincount(j, w, n)

        def odd(w):
            return np.bincount(i, w, n) - np.bincount(j, w, n)

        x = 1 / (r / SIG - CUT)
        dx = -x * x / SIG
        e1, g = np.exp(x), np.exp(GAM * x)
        s4 = (SIG / r) ** 2
        s4 = s4 * s4
        v2 = EPS * A2 * (B2 * s4 - 1) * e1
        dv2 = EPS * A2 * e1 * (-4 * B2 * s4 / r + (B2 * s4 - 1) * dx)
        gx, gy, gz = g * u
        q = np.array([even(gx * u[0]), even(gy * u[1]), even(gz * u[2]),
                      even(gx * u[1]), even(gx * u[2]), even(gy * u[2]),
                      even(g)])
        p = np.array([odd(gx), odd(gy), odd(gz)])
        energy = v2.sum() + 0.5 * EPS * LAM * (
            (q[:3] ** 2).sum() + 2 * (q[3:6] ** 2).sum()
            + 2 / 3 * (p ** 2).sum() + (q[6] ** 2).sum() / 9
            - 32 / 9 * (g * g).sum())
        qs = q.take(i, 1) + q.take(j, 1)
        ps = p.take(i, 1) - p.take(j, 1)
        qu = np.array([qs[0] * u[0] + qs[3] * u[1] + qs[4] * u[2],
                       qs[3] * u[0] + qs[1] * u[1] + qs[5] * u[2],
                       qs[4] * u[0] + qs[5] * u[1] + qs[2] * u[2]])
        uqu, pu = (u * qu).sum(0), (u * ps).sum(0)
        side = 2 * qu + 2 / 3 * ps
        radial = GAM * dx * g * (uqu + 2 / 3 * pu + qs[6] / 9 - 32 / 9 * g)
        grad = EPS * LAM * (u * radial
                            + g / r * (side - u * (2 * uqu + 2 / 3 * pu)))
        grad += dv2 * u
        return energy, np.array([odd(c) for c in grad]).T


def direct_energy(pos, box):
    """Stillinger-Weber energy from its definition, pair by pair and angle by angle."""
    total = 0.0
    for a in range(len(pos)):
        d = pos - pos[a]
        d -= box * np.round(d / box)
        r = np.linalg.norm(d, axis=1)
        nb = np.flatnonzero((r > 0) & (r < RC - 1e-6))
        for m, b in enumerate(nb):
            total += 0.5 * EPS * A2 * (B2 * (SIG / r[b]) ** 4 - 1) \
                * np.exp(1 / (r[b] / SIG - CUT))
            for c in nb[m + 1:]:
                cosine = d[b] @ d[c] / (r[b] * r[c])
                total += EPS * LAM * (cosine + 1 / 3) ** 2 * np.exp(
                    GAM / (r[b] / SIG - CUT) + GAM / (r[c] / SIG - CUT))
    return total


# --- potential: moment form and forces against the definition ---
rng = np.random.default_rng(5)
small = Crystal(2)
shaken = small.sites + rng.normal(0, 0.2, small.sites.shape)
e_fast, f_fast = small.energy_forces(shaken)
assert abs(e_fast - direct_energy(shaken, small.L)) < 1e-7
for atom, axis in ((5, 0), (20, 1), (47, 2)):
    h = np.zeros_like(shaken)
    h[atom, axis] = 1e-4
    slope = (direct_energy(shaken + h, small.L)
             - direct_energy(shaken - h, small.L)) / 2e-4
    assert abs(slope + f_fast[atom, axis]) < 1e-4

si = Crystal(5)
E0 = si.energy_forces(si.sites)[0]
assert abs(E0 / si.n + 2 * EPS) < 1e-5
site_tree = cKDTree(si.wrap(si.sites), boxsize=si.L)

# --- heat spreading from a uniformly heated sphere of unit radius ---
dr = 0.02
rad = dr * np.arange(401)
u_heat = rad * np.where(rad < 1 - dr / 2, 1.0, 0.0)
u_heat[50] = 0.5 * rad[50]
peak = u_heat.copy()
for _ in range(int(1.3 / (0.4 * dr ** 2))):
    u_heat[1:-1] += 0.4 * (u_heat[2:] - 2 * u_heat[1:-1] + u_heat[:-2])
    np.maximum(peak, u_heat, out=peak)
envelope = peak[1:] / rad[1:]


def hot_ratio(e_over_c):
    """Atoms ever above the critical energy, per atom of the source."""
    if e_over_c <= 1:
        return 0.0
    return np.interp(-1 / e_over_c, -envelope, rad[1:]) ** 3


HOT = 4 * np.pi / 3 * (3 / (2 * np.pi * np.e)) ** 1.5
assert envelope.max() < 1 + 1e-9
assert abs(hot_ratio(40.0) / (HOT * 40.0) - 1) < 0.03

# --- struck atoms: a compact group, and the same recoils far apart ---
centre = si.L / 2 + np.array([0.3, 0.2, 0.1])


def distance(point):
    d = si.sites - point
    d -= si.L * np.round(d / si.L)
    return np.linalg.norm(d, axis=1)


from_centre = distance(centre)
group = np.argsort(from_centre)[:NREC]


def make_recoils(seed):
    """Random directions in opposite pairs, so total momentum is zero."""
    gen = np.random.default_rng(seed)
    v = gen.normal(size=(NREC // 2, 3))
    v /= np.linalg.norm(v, axis=1)[:, None]
    return gen.permutation(group), np.stack([v, -v], 1).reshape(-1, 3)


def spread_out(atoms):
    """Far-apart atoms on the same sublattices as the given atoms."""
    chosen = [atoms[0]]
    gap = distance(si.sites[atoms[0]])
    closest = np.inf
    for a in atoms[1:]:
        cand = np.flatnonzero(si.sublattice == si.sublattice[a])
        new = cand[np.argmax(gap[cand])]
        closest = min(closest, gap[new])
        chosen.append(new)
        gap = np.minimum(gap, distance(si.sites[new]))
    return np.array(chosen), closest


def run(pos, vel, steps, keep=1.0, core=None):
    """Velocity Verlet; keep < 1 damps velocities once per step."""
    energy, force = si.energy_forces(pos)
    core_ke = []
    for _ in range(steps):
        vel = vel + 0.5 * DT / MASS * force
        pos = pos + DT * vel
        energy, force = si.energy_forces(pos)
        vel = (vel + 0.5 * DT / MASS * force) * keep
        if core is not None:
            core_ke.append(0.5 * MASS * (vel[core] ** 2).sum() / len(core))
    return pos, vel, energy, np.array(core_ke)


def damage(pos):
    """Relax, then return stored energy and number of off-site atoms."""
    def excess(flat):
        e, f = si.energy_forces(flat.reshape(-1, 3))
        return e - E0, -f.ravel()
    res = minimize(excess, pos.ravel(), jac=True, method='L-BFGS-B',
                   options=dict(maxiter=200, maxcor=15, ftol=1e-7, gtol=1e-3))
    off = site_tree.query(si.wrap(res.x.reshape(-1, 3)))[0]
    return res.fun, int((off > 0.45).sum())


def temperature(vel):
    return MASS * (vel ** 2).sum() / (3 * KB * si.n)


def kicked(atoms, directions, energy):
    vel = np.zeros((si.n, 3))
    vel[atoms] = directions * np.sqrt(2 * energy / MASS)
    return vel


STEPS = 800
deposited = NREC * RECOIL
atoms1, dir1 = make_recoils(1)
atoms2, dir2 = make_recoils(2)
v_start = kicked(atoms1, dir1, RECOIL)
pos, vel, e_pot, core_ke = run(si.sites, v_start, STEPS, core=group)
drift = e_pot + 0.5 * MASS * (vel ** 2).sum() - E0 - deposited
assert abs(drift) < 0.01 * deposited
T_crowded = temperature(vel)
crowded1 = damage(pos)
smooth = np.convolve(core_ke, np.ones(40) / 40, mode='valid')
cool = np.flatnonzero(smooth / (1.5 * KB) < T_MELT)
assert len(cool) > 0
t_cool = (cool[0] + 20) * DT
crowded2 = damage(run(si.sites, kicked(atoms2, dir2, RECOIL), STEPS)[0])

far_atoms, spacing = spread_out(atoms1)
pos, vel, _, _ = run(si.sites, kicked(far_atoms, dir1, RECOIL), STEPS)
T_far = temperature(vel)
dispersed = damage(pos)
medium = damage(run(si.sites, kicked(atoms1, dir1, 3.0), STEPS)[0])
gentle = damage(run(si.sites, kicked(atoms1, dir1, 0.5), STEPS)[0])

# Same group with a heat sink: all recoils together, then one by one.
SINK_TIME, SINK_RADIUS, GAP_STEPS = 200.0, 10.0, 100
sink = np.where(from_centre > SINK_RADIUS,
                np.exp(-DT / (2 * SINK_TIME)), 1.0)[:, None]
together = damage(run(si.sites, v_start, STEPS, keep=sink)[0])
pos, vel = si.sites, np.zeros((si.n, 3))
for a in atoms1:
    vel = vel.copy()
    vel[a] += v_start[a]
    pos, vel, _, _ = run(pos, vel, GAP_STEPS, keep=sink)
pos = run(pos, vel, 200, keep=sink)[0]
one_by_one = damage(pos)

# Neglected effects: Lindhard electronic friction, and a warm crystal.
bohr = sc.physical_constants['Bohr radius'][0] * 1e10
hartree = sc.physical_constants['Hartree energy in eV'][0]
v_bohr = sc.physical_constants['atomic unit of velocity'][0] * 1e-5
Z = 14
density = 8 / LATTICE ** 3
stop = 8 * np.pi * hartree * bohr ** 2 * Z ** (7 / 6) * Z \
    / (2 * Z ** (2 / 3)) ** 1.5
tau_e = v_bohr * MASS / (2 * density * stop)
friction = damage(run(si.sites, v_start, STEPS,
                      keep=np.exp(-DT / (2 * tau_e)))[0])
vel = np.random.default_rng(9).normal(0, np.sqrt(KB * 600 / MASS), (si.n, 3))
vel -= vel.mean(0)
pos, vel, _, _ = run(si.sites, vel, 250)
T_warm = temperature(vel)
warm = damage(run(pos, vel + v_start, STEPS)[0])


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


def show_damage(label, result):
    print(f"{label}: stored {result[0]:.2f} eV, off-site {result[1]} atoms")


R_src = (3 * NREC / (4 * np.pi * density)) ** (1 / 3)
show("Atoms in periodic crystal", si.n, "atoms", 0)
show("Crystal edge", si.L / 10, "nm", 3)
show("Lattice constant", LATTICE / 10, "nm", 4)
show("Time step", DT, "fs", 1)
show("Simulated time before relaxation", STEPS * DT, "fs", 0)
show("Number of transfers", NREC, "transfers", 0)
show("Energy per transfer", RECOIL, "eV", 1)
show("Total deposited energy", deposited, "eV", 1)
show("Rough isolated threshold", E_D, "eV", 1)
show("Binary-collision count",
     np.sum(0.5 * MASS * (v_start ** 2).sum(1) >= E_D), "displacements", 0)
show("NRT count if one primary had all the energy",
     0.8 * deposited / (2 * E_D), "displacements")
show("Radius of struck group", R_src / 10, "nm", 3)
show("Smallest spacing of dispersed recoils", spacing / 10, "nm", 3)
show("Rough melting temperature used", T_MELT, "K", 0)
show("Rough latent heat used", LATENT, "eV/atom", 2)
show("Rough energy to heat and melt", EPS_C, "eV/atom", 3)
show("Heat-spreading coefficient", HOT, "(dimensionless)", 4)
show("Compact-source hot atoms, 6 eV case", HOT * deposited / EPS_C, "atoms", 1)
for e in (6.0, 3.0, 0.5):
    show(f"Finite-sphere hot atoms, {e:.1f} eV each",
         NREC * hot_ratio(e / EPS_C), "atoms", 1)
show("Energy drift of crowded run", drift, "eV", 3)
show("Core cooling time to melting temperature", t_cool, "fs", 0)
show("Final temperature, crowded", T_crowded, "K", 0)
show("Final temperature, dispersed", T_far, "K", 0)
show_damage("Crowded 6 eV, directions 1", crowded1)
show_damage("Crowded 6 eV, directions 2", crowded2)
show_damage("Dispersed 6 eV, directions 1", dispersed)
show_damage("Crowded 3 eV, directions 1", medium)
show_damage("Crowded 0.5 eV, directions 1", gentle)
show("Heat sink begins at radius", SINK_RADIUS / 10, "nm", 2)
show("Heat-sink kinetic-energy decay time", SINK_TIME, "fs", 0)
show("Interval in one-by-one run", GAP_STEPS * DT, "fs", 0)
show_damage("With sink, all together", together)
show_damage("With sink, one by one", one_by_one)
show("Electronic kinetic-energy decay time", tau_e, "fs", 0)
show_damage("Crowded with electronic friction", friction)
show("Warm crystal temperature before recoils", T_warm, "K", 0)
show_damage("Crowded in warm crystal", warm)
show("Zero-point energy, rough Debye temperature 640 K",
     9 / 8 * KB * 640, "eV/atom", 3)

# --- the claims themselves ---
assert dispersed[0] < 0.05 and dispersed[1] == 0
assert gentle[0] < 0.05 and gentle[1] == 0
for case in (crowded1, crowded2, together):
    assert case[0] > 5.0 and case[1] >= 5
assert one_by_one[0] < 0.5 * together[0]
print("all good")
```

Running it gives:

```
Atoms in periodic crystal: 1000 atoms
Crystal edge: 2.715 nm
Lattice constant: 0.5431 nm
Time step: 1.5 fs
Simulated time before relaxation: 1200 fs
Number of transfers: 32 transfers
Energy per transfer: 6.0 eV
Total deposited energy: 192.0 eV
Rough isolated threshold: 15.0 eV
Binary-collision count: 0 displacements
NRT count if one primary had all the energy: 5.12 displacements
Radius of struck group: 0.535 nm
Smallest spacing of dispersed recoils: 0.706 nm
Rough melting temperature used: 1700 K
Rough latent heat used: 0.50 eV/atom
Rough energy to heat and melt: 0.939 eV/atom
Heat-spreading coefficient: 0.3084 (dimensionless)
Compact-source hot atoms, 6 eV case: 63.0 atoms
Finite-sphere hot atoms, 6.0 eV each: 66.5 atoms
Finite-sphere hot atoms, 3.0 eV each: 38.2 atoms
Finite-sphere hot atoms, 0.5 eV each: 0.0 atoms
Energy drift of crowded run: 0.396 eV
Core cooling time to melting temperature: 822 fs
Final temperature, crowded: 618 K
Final temperature, dispersed: 787 K
Crowded 6 eV, directions 1: stored 18.96 eV, off-site 30 atoms
Crowded 6 eV, directions 2: stored 22.60 eV, off-site 38 atoms
Dispersed 6 eV, directions 1: stored 0.00 eV, off-site 0 atoms
Crowded 3 eV, directions 1: stored 0.00 eV, off-site 0 atoms
Crowded 0.5 eV, directions 1: stored 0.00 eV, off-site 0 atoms
Heat sink begins at radius: 1.00 nm
Heat-sink kinetic-energy decay time: 200 fs
Interval in one-by-one run: 150 fs
With sink, all together: stored 14.12 eV, off-site 26 atoms
With sink, one by one: stored 0.00 eV, off-site 0 atoms
Electronic kinetic-energy decay time: 433 fs
Crowded with electronic friction: stored 8.96 eV, off-site 11 atoms
Warm crystal temperature before recoils: 308 K
Crowded in warm crystal: stored 23.26 eV, off-site 41 atoms
Zero-point energy, rough Debye temperature 640 K: 0.062 eV/atom
all good
```
